# Why electronic drag on thermal atoms needs random forces or a cutoff: a numerical check

```python
"""
Electronic drag on the atoms of a harmonic crystal.

Result under test: with m u'' = -K u - m gamma u' a finite classical crystal
cools to zero temperature, nearly as T0 exp(-gamma t) when all vibrations are
weakly damped.
Random forces of strength 2 m gamma k Te hold it at the electron temperature
Te; a velocity cutoff nearly stops the cooling if it lies far above k T.

Symbols: m atomic mass, K force constants, gamma drag rate, u displacement,
T0 initial lattice temperature, Te electron temperature, k Boltzmann constant.
Internal units: nm, ps, eV, K. Example: fcc nickel, rough lattice parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm, null_space, solve_continuous_lyapunov
from scipy.special import gammaincc

rng = np.random.default_rng(12)
kB = sc.k / sc.e
hbar = sc.hbar / sc.e * 1e12

# ---------- inputs for nickel (rough typical values) ----------
Z = 28
mass_u = 58.69
a = 0.352                      # lattice constant, nm
spring_SI = 38.0               # nearest-neighbour spring, N/m
T0 = 300.0
Te = 300.0
G_ep = 5e17                    # electron-phonon coupling, W/(m3 K)
sommerfeld = 1.0e3             # electronic heat capacity / T, J/(m3 K2)

m = mass_u * sc.atomic_mass * 1e6 / sc.e        # eV ps2/nm2
spring = spring_SI * 1e-18 / sc.e               # eV/nm2
density = 4 / a**3                              # atoms/nm3

# ---------- Lindhard-Scharff drag ----------
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
v_bohr = sc.alpha * sc.c * 1e-3                 # nm/ps
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm
S_at_bohr = (8 * np.pi * coulomb * bohr * Z**(1 / 6) * Z * Z
             / (2 * Z**(2 / 3))**1.5)           # eV nm2 at v = v_bohr
drag = density * S_at_bohr / v_bohr             # force / velocity
gamma = drag / m                                # 1/ps

# ---------- periodic fcc crystal of 32 atoms ----------
basis = [(0, 0, 0), (1, 1, 0), (1, 0, 1), (0, 1, 1)]
sites = [(2 * i + b[0], 2 * j + b[1], 2 * l + b[2])
         for i in range(2) for j in range(2) for l in range(2) for b in basis]
index = {s: n for n, s in enumerate(sites)}
neighbours = np.array([(x, y, z) for x in (-1, 0, 1) for y in (-1, 0, 1)
                       for z in (-1, 0, 1) if x * x + y * y + z * z == 2])
n_at = len(sites)
K = np.zeros((3 * n_at, 3 * n_at))
for s, i in index.items():
    for d in neighbours:
        j = index[tuple(int(q) for q in (np.array(s) + d) % 4)]
        block = spring * np.outer(d, d) / 2
        K[3*i:3*i+3, 3*i:3*i+3] += block
        K[3*i:3*i+3, 3*j:3*j+3] -= block
w2, modes = np.linalg.eigh(K / m)
assert np.all(np.abs(w2[:3]) < 1e-8) and w2[3] > (gamma / 2)**2
omega = np.sqrt(w2[3:])


def mode_ratios(w, t):
    """Kinetic and total energy of a damped mode over their initial means."""
    Om = np.sqrt(np.asarray(w)**2 - gamma**2 / 4 + 0j)
    s, c = np.sin(Om * t) / Om, np.cos(Om * t)
    decay = np.exp(-gamma * t)
    kinetic = decay * (1 - gamma * s * c + gamma**2 * s**2 / 2)
    total = decay * (1 + gamma**2 * s**2 / 2)
    return kinetic.real, total.real


# Exact propagation of the full covariance, centre of mass removed
translations = np.tile(np.eye(3), (n_at, 1))
Q = null_space(translations.T)
nr = Q.shape[1]
Kr = Q.T @ K @ Q
one, zero = np.eye(nr), np.zeros((nr, nr))
A = np.block([[zero, one], [-Kr / m, -gamma * one]])
C0 = np.block([[kB * T0 * np.linalg.inv(Kr), zero],
               [zero, kB * T0 / m * one]])
times = [0.5, 1.0, 2.0, 4.0, 10.0]
T_drag = []
for t in times:
    P = expm(A * t)
    C = P @ C0 @ P.T
    kin = m * np.trace(C[nr:, nr:]) / (nr * kB * T0)
    pot = np.trace(Kr @ C[:nr, :nr]) / (nr * kB * T0)
    f_kin, f_tot = mode_ratios(omega, t)
    assert abs(kin / f_kin.mean() - 1) < 1e-6
    assert abs((kin + pot) / 2 / f_tot.mean() - 1) < 1e-6
    assert abs(kin / np.exp(-gamma * t) - 1) < 0.1
    T_drag.append(kin * T0)

# Stationary state with random forces
B = np.block([[zero, zero], [zero, 2 * gamma * kB * Te / m * one]])
C_st = solve_continuous_lyapunov(A, -B)
T_kin_st = m * np.trace(C_st[nr:, nr:]) / (nr * kB)
T_pot_st = np.trace(Kr @ C_st[:nr, :nr]) / (nr * kB)
assert abs(T_kin_st / Te - 1) < 1e-6 and abs(T_pot_st / Te - 1) < 1e-6


# ---------- molecular dynamics of many copies ----------
def simulate(T_start, T_bath=0.0, cutoff=0.0, t_end=4.0, dt=0.002,
             copies=200):
    amp = np.sqrt(kB * T_start / m) / omega
    u = modes[:, 3:] @ (amp[:, None] * rng.normal(size=(nr, copies)))
    v = np.sqrt(kB * T_start / m) * rng.normal(size=(3 * n_at, copies))
    D = K / m
    acc = -D @ u
    damp = np.exp(-gamma * dt)
    kick = np.sqrt(kB * T_bath / m * (1 - damp**2))
    for _ in range(round(t_end / dt)):
        v += acc * dt / 2
        u += v * dt / 2
        if cutoff > 0:
            v3 = v.reshape(n_at, 3, copies)
            energy = m * (v3**2).sum(axis=1) / 2
            factor = np.where(energy > cutoff, damp, 1.0)
            v = (v3 * factor[:, None, :]).reshape(3 * n_at, copies)
        else:
            v *= damp
            if T_bath > 0:
                v += kick * rng.normal(size=v.shape)
        u += v * dt / 2
        acc = -D @ u
        v += acc * dt / 2
    v3 = v.reshape(n_at, 3, copies)
    rel = v3 - v3.mean(axis=0)
    return m * (rel**2).sum() / (nr * copies * kB)


low_cutoff = 0.05
md_drag = simulate(T0)
md_noise = simulate(0.0, T_bath=Te)
md_cut = simulate(T0, cutoff=1.0)
md_low = simulate(T0, cutoff=low_cutoff)
assert abs(md_drag / T_drag[times.index(4.0)] - 1) < 0.08
assert abs(md_noise / Te - 1) < 0.06
assert abs(md_cut / T0 - 1) < 0.06
assert md_low < 0.8 * T0

# ---------- quanta exchanged with electrons ----------
w_rms = np.sqrt(np.mean(omega**2))
N_e = 1 / np.expm1(hbar * w_rms / (kB * Te))
levels = np.arange(100)
t_q = 0.7
for N in (N_e, 0.0):
    R = np.diag(gamma * (N + 1) * levels[1:], 1)
    R = R + np.diag(gamma * N * levels[1:], -1)
    R = R - np.diag(R.sum(axis=0))
    start = np.zeros(100)
    start[3] = 1
    mean_n = levels @ expm(R * t_q) @ start
    assert abs(mean_n - (N + (3 - N) * np.exp(-gamma * t_q))) < 1e-6

# ---------- free atom: drag and random kicks, small explicit steps ----------
E_start, dt, n_steps = 0.2, 0.001, 300
v = np.zeros((20000, 3))
v[:, 0] = np.sqrt(2 * E_start / m)
for _ in range(n_steps):
    v += (-gamma * v * dt
          + np.sqrt(2 * gamma * kB * Te * dt / m) * rng.normal(size=v.shape))
E_mean = m * (v**2).sum(axis=1).mean() / 2
E_eq = 1.5 * kB * Te
E_law = E_eq + (E_start - E_eq) * np.exp(-2 * gamma * dt * n_steps)
assert abs(E_mean / E_law - 1) < 0.03
recoil = 1000.0
noise_share = E_eq / recoil


# ---------- share of kinetic energy above a cutoff ----------
def share(Ec, T):
    return gammaincc(2.5, Ec / (kB * T))


for x in (0.5, 2.0, 8.0):
    # Maxwell speed distribution, speed in units of sqrt(kT/m)
    top = quad(lambda s: s**4 * np.exp(-s * s / 2), np.sqrt(2 * x), 40)[0]
    full = quad(lambda s: s**4 * np.exp(-s * s / 2), 0, 40)[0]
    assert abs(top / full / share(x * kB * T0, T0) - 1) < 1e-6

# ---------- sound speeds, long waves, full phonon spectrum ----------
bonds = neighbours * a / 2
outer = np.einsum("ni,nj->nij", neighbours, neighbours) / 2


def frequencies(q):
    weight = 2 * np.sin(q @ bonds.T / 2)**2
    D = spring / m * np.einsum("qn,nij->qij", weight, outer)
    return np.sqrt(np.abs(np.linalg.eigvalsh(D)))


n_dir = 20000
zc = 1 - (2 * np.arange(n_dir) + 1) / n_dir
phi = np.pi * (1 + 5**0.5) * np.arange(n_dir)
rad = np.sqrt(1 - zc**2)
dirs = np.column_stack([rad * np.cos(phi), rad * np.sin(phi), zc])
q_small = 1e-3
speeds = frequencies(q_small * dirs) / q_small
c_soft, c_fast = speeds.min(), speeds.max()
assert abs(c_soft / (a * np.sqrt(spring / (8 * m))) - 1) < 0.01
wD3 = 18 * np.pi**2 * density / np.mean((speeds**-3).sum(axis=1))
wave_over = 2 * np.pi * c_soft / (gamma / 2)

n_mesh = 40
g = (np.arange(n_mesh) + 0.5) / n_mesh
frac = np.stack(np.meshgrid(g, g, g, indexing="ij"), -1).reshape(-1, 3)
recip = 2 * np.pi / a * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
spectrum = frequencies(frac @ recip)
w_test = 8.0
assert abs(np.mean(spectrum < w_test) / (w_test**3 / wD3) - 1) < 0.15
over_fraction = (gamma / 2)**3 / wD3


def tail(t):
    """Kinetic temperature ratio left in the overdamped long waves."""
    n = 100000
    w = (np.arange(n) + 0.5) / n * gamma / 2
    return np.sum(3 * w**2 / wD3 * mode_ratios(w, t)[0]) * gamma / 2 / n


w_slow, t_slow = gamma / 5, 3 / gamma
P = expm(np.array([[0, 1], [-w_slow**2, -gamma]]) * t_slow)
direct = P[1, 0]**2 / w_slow**2 + P[1, 1]**2
assert abs(direct / mode_ratios(w_slow, t_slow)[0] - 1) < 1e-8
t_late = 500 / gamma
law = (9 * np.sqrt(np.pi) / 8 / (gamma**2 * wD3)
       * (gamma / (2 * t_late))**2.5)
assert abs(tail(t_late) / law - 1) < 0.04

# ---------- heat entering from a border: driven damped chain ----------
w_drive, n_chain = 10.0, 400
w0sq = spring / m
M = np.diag(np.full(n_chain, 2 * w0sq - w_drive**2 - 1j * w_drive * gamma))
M = M - w0sq * (np.eye(n_chain, k=1) + np.eye(n_chain, k=-1))
source = np.zeros(n_chain, complex)
source[0] = w0sq
x = np.linalg.solve(M, source)
loss_per_site = np.log(abs(x[5] / x[25])**2) / 20
group = np.sqrt(w0sq - w_drive**2 / 4)          # sites per ps
assert abs(loss_per_site / (gamma / group) - 1) < 0.03

# ---------- size of neglected effects ----------
y = hbar * spectrum / (2 * kB * T0)
quantum_ratio = np.mean(y / np.tanh(y))
zero_point_T = np.mean(hbar * spectrum / 2) / kB
u_rms = np.sqrt(3 * kB * T0 / m * np.mean(spectrum**-2))
heat_cap = 3 * density * 1e27 * sc.k            # J/(m3 K)
gamma_ep = G_ep / heat_cap * 1e-12              # 1/ps
T_e_end = np.sqrt(T0**2 + 2 * heat_cap * T0 / sommerfeld)

# ---------- output ----------
print("EXAMPLE: fcc Ni, rough lattice parameters")
print(f"atomic mass                         {mass_u:.2f} u")
print(f"lattice constant                    {a:.3f} nm")
print(f"nearest-neighbour spring            {spring_SI:.0f} N/m")
print(f"initial and electron temperature    {T0:.0f} K, {Te:.0f} K")
print(f"thermal energy kT                   {kB*T0:.5f} eV")
print(f"atom density                        {density:.1f} nm^-3")
print(f"stopping cross-section at Bohr speed {S_at_bohr:.2f} eV nm2")
print(f"Bohr speed                          {v_bohr:.1f} nm/ps")
print(f"drag coefficient                    {drag:.3f} eV ps/nm2")
print(f"mass in working units               {m:.4f} eV ps2/nm2")
print(f"drag rate gamma                     {gamma:.3f} ps^-1")
print(f"cooling time 1/gamma                {1/gamma:.3f} ps")
print(f"lowest omega, 32-atom crystal       {omega.min():.2f} ps^-1")
print(f"highest omega, 32-atom crystal      {omega.max():.2f} ps^-1")
print("DRAG ALONE, exact covariance; simple exponential")
for t, T in zip(times, T_drag):
    print(f"T at {t:4.1f} ps   {T:.4g} K; {T0*np.exp(-gamma*t):.4g} K")
print("MOLECULAR DYNAMICS, 200 copies of 32 atoms, after 4 ps")
print(f"drag alone, start 300 K             {md_drag:.4f} K")
print(f"drag + random forces, start 0 K     {md_noise:.1f} K")
print(f"drag above 1 eV only, start 300 K   {md_cut:.1f} K")
print(f"drag above {low_cutoff:.2f} eV only, start 300 K {md_low:.1f} K")
print("RANDOM FORCES")
print(f"stationary T, kinetic               {T_kin_st:.3f} K")
print(f"stationary T, potential             {T_pot_st:.3f} K")
print(f"rms mode frequency                  {w_rms:.2f} ps^-1")
print(f"Bose number at that frequency       {N_e:.3f}")
print(f"noise/drag power, 1 keV recoil      {noise_share:.2e}")
print("CUTOFF: energy share above it; initial cooling time")
for Ec, T in ((low_cutoff, 300), (1, 300), (1, 3000), (10, 3000)):
    f = share(Ec, T)
    print(f"Ec {Ec:5.2f} eV, T {T:4d} K   {f:.2e}; {1/(gamma*f):.2e} ps")
print("LONG WAVES AND BORDER HEATING")
print(f"slowest, fastest sound              {c_soft:.2f}, {c_fast:.2f} nm/ps")
print(f"overdamped above wavelength         {wave_over:.1f} nm (slowest)")
print(f"overdamped fraction of modes        {over_fraction:.1e}")
print(f"infinite crystal, tail T at 20 ps   {T0*tail(20.0):.1e} K")
print(f"energy decay length, fastest sound  {c_fast/gamma:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"quantum/classical energy at 300 K   {quantum_ratio:.3f}")
print(f"zero-point energy per mode / k      {zero_point_T:.0f} K")
print(f"rms displacement / bond length      {u_rms/(a/np.sqrt(2)):.3f}")
print(f"rough electron-phonon coupling      {G_ep:.0e} W/(m3 K)")
print(f"drag rate from that coupling        {gamma_ep:.2f} ps^-1")
print(f"its cooling time                    {1/gamma_ep:.1f} ps")
print(f"classical T at 20 ps, weaker drag   {T0*np.exp(-20*gamma_ep):.0f} K")
print(f"rough electronic heat cap. / T      {sommerfeld:.0f} J/(m3 K2)")
print(f"electron T from all classical heat  {T_e_end:.0f} K")
print("all tests passed")
```

Running it gives:

```
EXAMPLE: fcc Ni, rough lattice parameters
atomic mass                         58.69 u
lattice constant                    0.352 nm
nearest-neighbour spring            38 N/m
initial and electron temperature    300 K, 300 K
thermal energy kT                   0.02585 eV
atom density                        91.7 nm^-3
stopping cross-section at Bohr speed 33.04 eV nm2
Bohr speed                          2187.7 nm/ps
drag coefficient                    1.385 eV ps/nm2
mass in working units               0.6083 eV ps2/nm2
drag rate gamma                     2.277 ps^-1
cooling time 1/gamma                0.439 ps
lowest omega, 32-atom crystal       27.93 ps^-1
highest omega, 32-atom crystal      55.85 ps^-1
DRAG ALONE, exact covariance; simple exponential
T at  0.5 ps   95.53 K; 96.1 K
T at  1.0 ps   31.15 K; 30.78 K
T at  2.0 ps   3.204 K; 3.158 K
T at  4.0 ps   0.03313 K; 0.03325 K
T at 10.0 ps   3.98e-08 K; 3.879e-08 K
MOLECULAR DYNAMICS, 200 copies of 32 atoms, after 4 ps
drag alone, start 300 K             0.0332 K
drag + random forces, start 0 K     297.2 K
drag above 1 eV only, start 300 K   303.2 K
drag above 0.05 eV only, start 300 K 120.9 K
RANDOM FORCES
stationary T, kinetic               300.000 K
stationary T, potential             300.000 K
rms mode frequency                  40.12 ps^-1
Bose number at that frequency       0.563
noise/drag power, 1 keV recoil      3.88e-05
CUTOFF: energy share above it; initial cooling time
Ec  0.05 eV, T  300 K   5.69e-01; 7.72e-01 ps
Ec  1.00 eV, T  300 K   2.99e-15; 1.47e+14 ps
Ec  1.00 eV, T 3000 K   1.71e-01; 2.56e+00 ps
Ec 10.00 eV, T 3000 K   2.99e-15; 1.47e+14 ps
LONG WAVES AND BORDER HEATING
slowest, fastest sound              2.46, 5.68 nm/ps
overdamped above wavelength         13.6 nm (slowest)
overdamped fraction of modes        7.3e-06
infinite crystal, tail T at 20 ps   4.6e-07 K
energy decay length, fastest sound  2.49 nm
NEGLECTED EFFECTS
quantum/classical energy at 300 K   1.083
zero-point energy per mode / k      145 K
rms displacement / bond length      0.047
rough electron-phonon coupling      5e+17 W/(m3 K)
drag rate from that coupling        0.13 ps^-1
its cooling time                    7.6 ps
classical T at 20 ps, weaker drag   22 K
rough electronic heat cap. / T      1000 J/(m3 K2)
electron T from all classical heat  1539 K
all tests passed
```
